# Slowest Heat-Diffusion Time Between Fixed-Temperature Ends One Micrometre Apart: a numerical check

```python
"""Slowest relaxation time of heat diffusion between fixed-temperature ends.

Result under test: tau = L^2 / (pi^2 D), where L is the distance between
the ends and D the thermal diffusivity. No deviation from the steady
profile decays more slowly. Contact slip, variable diffusivity and the
classical heat capacity are sized as corrections to this estimate.
Dimensionless tests use L = 1 and D = 1, so that time is in L^2/D.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, eigvalsh, expm, toeplitz
from scipy.optimize import brentq
from scipy.special import expn

# Inputs; material values are rough, in the regime of InP near 200 K
length_nm = 1000.0
diffusivity_mm2_s = 88.0
T_hot, T_cold = 210.0, 190.0
T_mean = 0.5 * (T_hot + T_cold)
phonon_speed_m_s = 3000.0
conductivity_W_mK = 120.0
debye_K = 400.0
cell_edge_nm = 0.59
power = 1.5                       # conductivity falls as T**(-power)
step_fs = 1.0

D = diffusivity_mm2_s * 1e-6 * 1e18 / 1e9      # nm^2/ns
tau = length_nm**2 / (np.pi**2 * D)            # ns


def minus_laplacian(n, insulated_right=False):
    """Finite-difference -d2/dx2 on unit length, left end held fixed."""
    h = 1 / (n + 0.5) if insulated_right else 1 / (n + 1)
    a = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    if insulated_right:
        a[-1, -1] = 1.0
    return a / h**2


# Slowest times from diagonalization, converted to ns
n_grid = 299
unit_time = length_nm**2 / D
fixed_rates = eigvalsh(minus_laplacian(n_grid))
tau_matrix = unit_time / fixed_rates[0]
tau_second = unit_time / fixed_rates[1]
tau_insulated = unit_time / eigvalsh(minus_laplacian(n_grid, True))[0]
assert abs(tau_matrix / tau - 1) < 1e-4
assert abs(tau_second / (tau / 4) - 1) < 1e-4
assert abs(tau_insulated / (4 * tau) - 1) < 1e-4


# Square identity that forbids slower decay, on an asymmetric trial shape
def trial(x):
    return x * (1 - x) * (1 + 2 * x)


def trial_slope(x):
    return 1 + 2 * x - 6 * x**2


square = quad(lambda x: (trial_slope(x)
              - np.pi / np.tan(np.pi * x) * trial(x))**2, 0, 1)[0]
slope_part = quad(lambda x: trial_slope(x)**2, 0, 1)[0]
value_part = quad(lambda x: trial(x)**2, 0, 1)[0]
assert abs(square - (slope_part - np.pi**2 * value_part)) < 1e-8
assert square > 0

# Settling to 1 percent of the temperature difference, two starts
settle_cold = tau * np.log(200 / np.pi)
settle_mean = tau / 4 * np.log(100 / np.pi)
x_in = np.arange(1, n_grid + 1) / (n_grid + 1)
operator = minus_laplacian(n_grid)
left_cold = np.max(np.abs(expm(-operator * settle_cold / unit_time)
                          @ (x_in - 1)))
left_mean = np.max(np.abs(expm(-operator * settle_mean / unit_time)
                          @ (x_in - 0.5)))
assert abs(left_cold - 0.01) < 1e-4
assert abs(left_mean - 0.01) < 1e-4


# Gray phonon gas between absorbing ends: decay from the integral equation
def kinetic_ratio(knudsen, cells):
    """Slowest kinetic time divided by the Fourier time L^2/(pi^2 D)."""
    h = 1 / (knudsen * cells)     # cell width in free paths

    def excess(g):                # g = decay rate times phonon lifetime
        s = 1 - g
        f = expn(3, s * h * np.arange(cells + 1)) / s**2
        row = np.empty(cells)
        row[0] = 2 * (f[1] - f[0] + h / s)
        row[1:] = f[2:].tolist() + [0.0] if False else (
            f[2:] - 2 * f[1:-1] + f[:-2])
        top = eigh(toeplitz(row) / (2 * h), eigvals_only=True,
                   subset_by_index=[cells - 1, cells - 1])[0]
        return top - 1

    g = brentq(excess, 0.0, 0.5, xtol=1e-10)
    return np.pi**2 * knudsen**2 / (3 * g)


def slip_ratio(slip):
    """Same ratio from diffusion with u = slip*|u'| at both ends, L = 1."""
    k = brentq(lambda q: q * slip * np.sin(q / 2) - np.cos(q / 2),
               1e-9, np.pi)
    return (np.pi / k)**2


free_path_nm = 3 * D / phonon_speed_m_s        # 1 m/s equals 1 nm/ns
knudsen = free_path_nm / length_nm
phonon_life_ps = 1000 * free_path_nm / phonon_speed_m_s
ratio_kinetic = kinetic_ratio(knudsen, 400)
ratio_slip = slip_ratio(2 * knudsen / 3)
ratio_slip_triple = slip_ratio(2 * knudsen)
# The slip condition is approximate: allow 0.02 in the ratio
assert abs(ratio_kinetic - ratio_slip) < 0.02
ratio_small = kinetic_ratio(0.02, 500)
ratio_small_slip = slip_ratio(2 * 0.02 / 3)
assert abs(ratio_small - ratio_small_slip) < 0.01
assert ratio_kinetic > ratio_small > 1

# Diffusivity varying with temperature along the steady profile
n_var = 79
x_var = np.arange(1, n_var + 1) / (n_var + 1)


def heat_potential(T):
    """Integral over T of (T_mean/T)**power, up to a constant."""
    return T_mean**power * T**(1 - power) / (1 - power)


th_hot, th_cold = heat_potential(T_hot), heat_potential(T_cold)
th_steady = th_hot + (th_cold - th_hot) * x_var
T_steady = ((1 - power) * th_steady / T_mean**power)**(1 / (1 - power))
root_D = np.sqrt((T_mean / T_steady)**power)
lap_var = minus_laplacian(n_var)
rate_var = eigvalsh(root_D[:, None] * lap_var * root_D[None, :])[0]


def heat_flow(t, T):
    th = np.concatenate(([th_hot], heat_potential(T), [th_cold]))
    return (th[2:] - 2 * th[1:-1] + th[:-2]) * (n_var + 1)**2


run = solve_ivp(heat_flow, (0, 1.1), np.full(n_var, T_cold), method="BDF",
                t_eval=[0.8, 1.1], rtol=1e-9, atol=1e-10)
assert run.success
gap = np.abs(run.y[n_var // 2] - T_steady[n_var // 2])
rate_nonlinear = np.log(gap[0] / gap[1]) / 0.3
assert abs(rate_nonlinear / rate_var - 1) < 2e-3
tau_variable = unit_time / rate_var
D_300 = diffusivity_mm2_s * (T_mean / 300.0)**power
tau_300 = tau * diffusivity_mm2_s / D_300


# Debye heat capacity relative to the classical 3 k_B per atom
def debye_fraction(T):
    top = debye_K / T
    return 3 / top**3 * quad(lambda y: y**4 * np.exp(y)
                             / np.expm1(y)**2, 0, top)[0]


def debye_energy(T):              # per atom, in units of 3 k_B kelvin
    top = debye_K / T
    return 3 * T / top**3 * quad(lambda y: y**3 / np.expm1(y), 0, top)[0]


fraction = debye_fraction(T_mean)
fraction_slope = (debye_energy(T_mean + 0.5) - debye_energy(T_mean - 0.5))
assert abs(fraction - fraction_slope) < 1e-5
atom_density = 8 / (cell_edge_nm * 1e-9)**3
heat_capacity = 3 * const.k * atom_density * fraction
D_regime = conductivity_W_mK / heat_capacity * 1e6
assert abs(D_regime / diffusivity_mm2_s - 1) < 0.2   # rough inputs
tau_classical = tau / fraction

atomic_time = const.physical_constants["atomic unit of time"][0]
print("INPUTS (material values rough)")
print(f"distance between ends: {length_nm:.0f} nm")
print(f"diffusivity: {diffusivity_mm2_s:.0f} mm^2/s")
print(f"hot end, cold end: {T_hot:.0f} K, {T_cold:.0f} K")
print(f"phonon speed: {phonon_speed_m_s:.0f} m/s")
print(f"thermal conductivity: {conductivity_W_mK:.0f} W/(m K)")
print(f"Debye temperature: {debye_K:.0f} K")
print(f"cubic cell edge: {cell_edge_nm:.2f} nm")
print(f"conductivity exponent: -{power:.1f}")
print(f"time step: {step_fs:.0f} fs")
print("MAIN RESULT")
print(f"diffusivity: {D:.0f} nm^2/ns")
print(f"L^2/D: {unit_time:.3f} ns")
print(f"slowest time, formula: {tau:.4f} ns")
print(f"slowest time, matrix: {tau_matrix:.4f} ns")
print(f"slowest time: {tau * 1e-9 / atomic_time:.3e} atomic units")
print(f"second mode, matrix: {tau_second:.4f} ns")
print(f"one end insulated, matrix: {tau_insulated:.3f} ns")
print("SQUARE IDENTITY, trial x(1-x)(1+2x), L = 1")
print(f"integral of square: {square:.6f}")
print(f"integral of u'^2: {slope_part:.6f}")
print(f"integral of u^2: {value_part:.6f}")
print("SETTLING TO 1 percent OF END DIFFERENCE")
print(f"start at cold temperature: {settle_cold:.3f} ns")
print(f"start at mean temperature: {settle_mean:.3f} ns")
print(f"deviation left, cold start: {100 * left_cold:.3f} percent")
print(f"deviation left, mean start: {100 * left_mean:.3f} percent")
print(f"steps in one slowest time: {tau * 1e6 / step_fs:.3e}")
print(f"steps to settle, cold start: {settle_cold * 1e6 / step_fs:.3e}")
print(f"steps to settle, mean start: {settle_mean * 1e6 / step_fs:.3e}")
print("NEGLECTED EFFECTS")
print(f"gray free path: {free_path_nm:.1f} nm")
print(f"free path / length: {knudsen:.3f}")
print(f"phonon lifetime: {phonon_life_ps:.1f} ps")
print(f"lifetime / slowest time: {phonon_life_ps / tau / 1000:.4f}")
print(f"slip length: {2 * free_path_nm / 3:.1f} nm")
print(f"slowest time with slip: {tau * ratio_slip:.3f} ns")
print(f"slowest time, gray transport: {tau * ratio_kinetic:.3f} ns")
print(f"gray transport / Fourier: {ratio_kinetic:.3f}")
print(f"slip / Fourier: {ratio_slip:.3f}")
print(f"ratios at free path/length 0.02, gray on coarse cells: {ratio_small:.4f}")
print(f"ratios at free path/length 0.02, slip: {ratio_small_slip:.4f}")
print(f"slip length tripled: {tau * ratio_slip_triple:.3f} ns")
print(f"D varying along slab: {tau_variable:.4f} ns")
print(f"decay rate, nonlinear run: {rate_nonlinear:.4f} D/L^2")
print(f"decay rate, variable-D matrix: {rate_var:.4f} D/L^2")
print(f"diffusivity scaled to 300 K, heat capacity held fixed: {D_300:.1f} mm^2/s")
print(f"slowest time at 300 K, heat capacity held fixed: {tau_300:.3f} ns")
print(f"Debye / classical heat capacity: {fraction:.4f}")
print(f"heat capacity: {heat_capacity / 1e6:.3f} MJ/(m^3 K)")
print(f"diffusivity from rough inputs: {D_regime:.1f} mm^2/s")
print(f"slowest time, classical capacity: {tau_classical:.3f} ns")
print("all good")
```

Printed output:

```
INPUTS (material values rough)
distance between ends: 1000 nm
diffusivity: 88 mm^2/s
hot end, cold end: 210 K, 190 K
phonon speed: 3000 m/s
thermal conductivity: 120 W/(m K)
Debye temperature: 400 K
cubic cell edge: 0.59 nm
conductivity exponent: -1.5
time step: 1 fs
MAIN RESULT
diffusivity: 88000 nm^2/ns
L^2/D: 11.364 ns
slowest time, formula: 1.1514 ns
slowest time, matrix: 1.1514 ns
slowest time: 4.760e+07 atomic units
second mode, matrix: 0.2879 ns
one end insulated, matrix: 4.606 ns
SQUARE IDENTITY, trial x(1-x)(1+2x), L = 1
integral of square: 0.170388
integral of u'^2: 1.533333
integral of u^2: 0.138095
SETTLING TO 1 percent OF END DIFFERENCE
start at cold temperature: 4.782 ns
start at mean temperature: 0.996 ns
deviation left, cold start: 1.000 percent
deviation left, mean start: 1.000 percent
steps in one slowest time: 1.151e+06
steps to settle, cold start: 4.782e+06
steps to settle, mean start: 9.961e+05
NEGLECTED EFFECTS
gray free path: 88.0 nm
free path / length: 0.088
phonon lifetime: 29.3 ps
lifetime / slowest time: 0.0255
slip length: 58.7 nm
slowest time with slip: 1.435 ns
slowest time, gray transport: 1.451 ns
gray transport / Fourier: 1.260
slip / Fourier: 1.246
ratios at free path/length 0.02, gray on coarse cells: 1.0549
ratios at free path/length 0.02, slip: 1.0540
slip length tripled: 2.048 ns
D varying along slab: 1.1491 ns
decay rate, nonlinear run: 9.8871 D/L^2
decay rate, variable-D matrix: 9.8889 D/L^2
diffusivity scaled to 300 K, heat capacity held fixed: 47.9 mm^2/s
slowest time at 300 K, heat capacity held fixed: 2.115 ns
Debye / classical heat capacity: 0.8254
heat capacity: 1.332 MJ/(m^3 K)
diffusivity from rough inputs: 90.1 mm^2/s
slowest time, classical capacity: 1.395 ns
all good
```
